# Frozen Donor Correlations and Remote Coulomb Scattering in a Modulation-Doped Channel

**Q.** You want to treat the donors beside a channel as a plasma. A donor is an impurity atom on a lattice site. What moves?

**A.** The charge moves, not the atom. If only some donors are ionized, electrons can hop between them and rearrange the positive charges. Above some temperature $T_0$ this is fast enough to maintain equilibrium; below it, I assume, the arrangement stops changing. If every donor is ionized and immobile, nothing can rearrange and the argument does not apply.

I begin with an idealization: $N$ charges $+e$, free to sit anywhere in a plane of area $A$, with density $n=N/A$, in a medium of permittivity $\varepsilon$. A uniform negative charge makes the whole neutral. The discrete donor sites come back later.

**Q.** What property of the arrangement does a channel electron feel?

**A.** Let $U(q)$ be the two-dimensional Fourier transform of the potential energy of a channel electron due to one donor, and define

$$\rho_{\mathbf q}=\sum_j e^{-i\mathbf q\cdot\mathbf r_j},\qquad S(q)=\frac{\langle|\rho_{\mathbf q}|^2\rangle}{N},\qquad \mathbf q\neq0 .$$

The matrix element between plane waves differing by $\mathbf q$ is $U(q)\rho_{\mathbf q}/A$. Its mean square is $n|U|^2S/A$. For independent random positions the terms $i\neq j$ in $|\rho_{\mathbf q}|^2$ average to zero and the $N$ terms $i=j$ give one each, so $S=1$. Correlations enter the Born scattering rate through $S$.

**Q.** Then you need the interaction within the plane. Is it the three-dimensional $1/q^2$?

**A.** No, because the field spreads out of the plane. Let $\phi$ be the potential energy of a test charge $+e$. For one charge at $z=0$, Poisson's equation at in-plane wave number $q$ is

$$\phi''-q^2\phi=-\frac{e^2}{\varepsilon}\delta(z).$$

The decaying solution is $\phi=Ce^{-q|z|}$. Its slope jumps by $-2qC$ at $z=0$, which must equal $-e^2/\varepsilon$. Hence

$$\phi(q,z)=v(q)e^{-q|z|},\qquad v(q)=\frac{e^2}{2\varepsilon q}.$$

**Q.** Now the plasma. How does one ion influence the others?

**A.** Fix one ion at the origin. In the Debye-Hückel approximation the others follow a Boltzmann law in the mean potential energy $\phi(r)$, expanded to first order:

$$n e^{-\phi/kT_0}\simeq n-\frac{n\phi}{kT_0}.$$

The uniform $n$ is cancelled by the background. The potential comes from the fixed ion and the displaced charge:

$$\phi(q)=v(q)\left[1-\frac{n\phi(q)}{kT_0}\right]\quad\Rightarrow\quad \phi(q)=\frac{v(q)}{1+nv(q)/kT_0}.$$

Write the density around an ion as $n[1+h(r)]$, so that $h=-\phi/kT_0$. In $\langle|\rho_{\mathbf q}|^2\rangle$ the terms $i=j$ give $N$. The pairs $i\ne j$ give $Nn\int d^2r\,[1+h(r)]e^{-i\mathbf q\cdot\mathbf r}=Nnh(q)$, since the constant has no component at $\mathbf q\neq0$. Therefore

$$S=1+nh(q)=1-\frac{nv/kT_0}{1+nv/kT_0}=\frac{1}{1+nv/kT_0}.$$

Inserting $v=e^2/(2\varepsilon q)$ gives

$$S(q)=\frac{q}{q+q_0},\qquad q_0=\frac{ne^2}{2\varepsilon kT_0}.$$

For $q\gg q_0$ the charges look random. For $q\ll q_0$, $S\simeq q/q_0$: a long-wavelength excess of charge costs too much electrostatic energy. In real space, $S(0)=0$ means $n\int h\,d^2r=-1$; each ion has pushed away one ion's worth of charge.

**Q.** You fixed one ion and averaged the rest. Do genuine thermal fluctuations give the same answer?

**A.** They do at quadratic order. An ideal gas pays free energy $kT_0(\delta n)^2/2n$ per area for a density change $\delta n$. With the interaction, the total is

$$\mathcal F=\frac{1}{2A}\sum_{\mathbf q\ne0}\left[\frac{kT_0}{n}+v(q)\right]|\rho_{\mathbf q}|^2 .$$

The modes $\mathbf q$ and $-\mathbf q$ are complex conjugates, so together they contribute $(kT_0/n+v)|\rho_{\mathbf q}|^2/A$. This is a quadratic energy in two real variables, with mean $2\times kT_0/2$. Thus

$$\langle|\rho_{\mathbf q}|^2\rangle=\frac{A\,kT_0}{kT_0/n+v}=\frac{N}{1+nv/kT_0},$$

as before.

**Q.** The mobility is measured near 4 K. Why not put 4 K into $q_0$?

**A.** Because the charges no longer equilibrate there. Cooling from $T_0$ to 4 K changes the state of the channel electrons, but by assumption leaves every $\mathbf r_j$ alone. The bare potential of the donors keeps the variance it had at $T_0$, although the cold gas screens it differently. A single $T_0$ for all wavelengths is itself a simplification, since different modes may relax at different rates.

**Q.** There is an electron gas next to your plane. It was mobile at $T_0$ too, and it screens the repulsion that you rely on.

**A.** That changes the long-wavelength limit. Put a thin gas at distance $s$. A potential energy $\phi$ for positive charge lowers the electron energy by $\phi$, so the electron density rises by $\chi\phi$, where $\chi=\partial n_e/\partial\mu$. This is negative charge. With $q_s=e^2\chi/2\varepsilon$, so that $v\chi=q_s/q$, the potential at the gas obeys

$$\phi(s)=ve^{-qs}-\frac{q_s}{q}\phi(s)\quad\Rightarrow\quad\phi(s)=\frac{e^2e^{-qs}}{2\varepsilon(q+q_s)} .$$

The induced charge acts back on the donor plane with another factor $e^{-qs}$:

$$\phi(0)=v-\frac{q_s}{q}e^{-qs}\phi(s)=vF,\qquad F=1-\frac{q_s}{q+q_s}e^{-2qs}.$$

In linear response the gas therefore replaces $v$ by $vF$, and

$$S(q)=\frac{q}{q+q_0F(q)} .$$

For small $q$, $F\simeq1-(1-2qs)(1-q/q_s)\simeq q(2s+1/q_s)$. Consequently

$$S(0)=\frac{1}{1+q_0(2s+1/q_s)} .$$

The plain factor vanishes at $q=0$; the factor with a gas nearby does not.

**Q.** What is $q_s$ at a temperature where the gas is barely degenerate?

**A.** For a parabolic band of mass $m$ with two spins, the density of states is $D=m/\pi\hbar^2$ and $n_e=DkT\ln(1+e^{\mu/kT})$. Differentiation gives

$$\chi=\frac{D}{1+e^{-\mu/kT}}=D\left(1-\frac1{1+e^{\mu/kT}}\right)=D(1-e^{-E_F/kT}),$$

because $1+e^{\mu/kT}=e^{n_e/DkT}$ and $E_F=n_e/D$. Hence $q_s=q_{TF}(1-e^{-E_F/kT_0})$, with $q_{TF}=e^2D/2\varepsilon$ for the cold gas.

**Q.** Now return the charges to their donor sites. Those sites are random, and no hopping can change that.

**A.** Let there be $N_D$ randomly placed donors, a fraction $f$ of them ionized, so $N=fN_D$. Two contributions must be separated.

First, the average charge in a given arrangement of sites. Without interaction it is $fR_{\mathbf q}$, where $R_{\mathbf q}$ is the sum of $e^{-i\mathbf q\cdot\mathbf R_i}$ over all donors and $\langle|R_{\mathbf q}|^2\rangle=N_D$. A potential energy $\phi$ changes the mean occupation of a site by $-f(1-f)\phi/kT_0$. Keeping only the response at the same $\mathbf q$, the average charge obeys

$$\bar\rho_{\mathbf q}=fR_{\mathbf q}-X\bar\rho_{\mathbf q},\qquad X=\frac{(1-f)nvF}{kT_0}=(1-f)\frac{q_0F}{q}.$$

So $\langle|\bar\rho_{\mathbf q}|^2\rangle/N=f^2N_D/[N(1+X)^2]=f/(1+X)^2$.

Second, the thermal fluctuation about that average. Independent occupations have variance $f(1-f)$ per site, in total $N(1-f)$. The Gaussian calculation above, with $n$ replaced by $n(1-f)$ and $v$ by $vF$, gives $N(1-f)/(1+X)$. Adding the two,

$$S=\frac{f}{(1+X)^2}+\frac{1-f}{1+X}.$$

For $f\to0$ the previous result returns. For $f=1$, $X=0$ and $S=1$: the frozen random donors are uncorrelated. For an isolated plane, $F=1$, and any $f<1$, the second term tends to $q/q_0$ while the first falls as $q^2$. The ratio of the first to the second is then $fq/[(1-f)^2q_0]$. The long-wavelength law survives partial ionization, and it holds when $q\ll(1-f)^2q_0$.

**Q.** That mean-field step deserves a test.

**A.** I simulated 100 interacting charges in a periodic square, without the gas, in 250 independent copies. The coupling is $\Gamma=e^2\sqrt{\pi n}/(4\pi\varepsilon kT_0)$, the repulsion at distance $1/\sqrt{\pi n}$ in units of $kT_0$. At $\Gamma=0.1$, averaged over the ten smallest wave vectors, the simulated $S$ of freely moving charges is 1.025 times the plain formula. With hopping on random donors and $f=0.8$, it is 0.995 times the formula with $f$, but 1.19 times the plain one. The correction for $f$ is thus visible and has the right size.

**Q.** How does $S$ enter the mobility?

**A.** Through the golden rule, for elastic scattering of a cold degenerate gas. The later screening is that of the cold gas, so the potential at the gas found above becomes

$$|U(q)|=\frac{e^2e^{-qs}}{2\varepsilon(q+q_{TF})}.$$

The momentum relaxation rate is

$$\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\frac{n|U|^2S}{A}(1-\cos\theta)\,\delta(E_{k'}-E_F).$$

Use $\sum_{\mathbf k'}\to A\int k'dk'd\theta/4\pi^2$ and $k'dk'=(m/\hbar^2)dE$. Spin is conserved, so there is no further factor of two. Folding $0<\theta<2\pi$ onto $0<\theta<\pi$ supplies a factor of two:

$$\frac1\tau=\frac{mn}{\pi\hbar^3}\int_0^\pi d\theta\,(1-\cos\theta)|U(q)|^2S(q),\qquad q=2k_F\sin\frac\theta2 .$$

The mobility is $e\tau/m$.

**Q.** The factor $1-\cos\theta$ already suppresses small $q$. Does $S$ still matter?

**A.** It does, because $e^{-2qs}$ confines scattering to small $q$. Take $k_Fs$, $q_{TF}s$ and $q_0s$ all large. Then $1-\cos\theta=q^2/2k_F^2$, $d\theta\simeq dq/k_F$, and $|U|\simeq e^{-qs}/D=(\pi\hbar^2/m)e^{-qs}$. For random charges,

$$\frac1{\tau_r}=\frac{\pi\hbar n}{2mk_F^3}\int_0^\infty q^2e^{-2qs}dq=\frac{\pi\hbar n}{8mk_F^3s^3},$$

since the integral is $2/(2s)^3=1/4s^3$. With $S\simeq q/q_0$ it becomes

$$\frac1{q_0}\int_0^\infty q^3e^{-2qs}dq=\frac{6}{q_0(2s)^4}=\frac{3}{8q_0s^4}.$$

At fixed $n$ and $s$ the mobility gain is therefore

$$\frac{\tau}{\tau_r}=\frac{1/4s^3}{3/(8q_0s^4)}=\frac{2q_0s}{3}.$$

**Q.** But you found that the gas removes the zero of $S$. Does that destroy the gain?

**A.** In the same limit, with $q_ss$ large too, $F\simeq1-e^{-2qs}$ and $S\simeq q/(q_0F)$. Expanding $1/F$ as a geometric series gives

$$\int_0^\infty\frac{q^3e^{-2qs}}{1-e^{-2qs}}dq=\sum_{j=1}^\infty\frac{6}{(2js)^4}=\frac{6}{(2s)^4}\frac{\pi^4}{90}.$$

The correlated rate rises by the factor $\pi^4/90=1.082$, about 8%. The limit $S(0)$ changes completely, but wave numbers near zero carry little weight in momentum relaxation.

**Q.** Give me a case with numbers.

**A.** Take a GaAs/AlGaAs channel with rough parameters: relative permittivity 12.9, mass 0.067 electron masses, $s=40$ nm and $T_0=100$ K. The gas and the charged donors both have density $3\times10^{11}$ cm$^{-2}$, or 0.003 nm$^{-2}$. With $e^2/2\varepsilon=0.7014$ eV nm and $kT_0=8.617$ meV,

$$q_0=\frac{0.003\times0.7014}{0.008617}=0.244\ \text{nm}^{-1}.$$

The screening length $1/q_0$ is 4.1 nm and $q_0s=9.8$. The mean $q$, weighted by the correlated scattering rate, is 0.044 nm$^{-1}$. There

$$S=\frac{0.0442}{0.0442+0.2442}=0.153.$$

At that $q$ the gas raises $S$ only to 0.156. At $q=0$, with $q_s=0.140$ nm$^{-1}$, it gives $S(0)=1/[1+0.2442(80+7.16)]=0.045$.

Integrating over angle gives these mobilities, limited by remote donors alone:

| Donor charges | Mobility (cm²/Vs) | Gain |
|---|---:|---:|
| random | $2.9\times10^6$ | 1 |
| plain $S$ | $2.5\times10^7$ | 8.4 |
| gas screening and $f=0.3$ | $2.2\times10^7$ | 7.6 |

The last row has $10^{12}$ donors per cm², and 70% of them must hold an electron at 100 K. A hydrogen-like donor with the mass and permittivity used here could not do this: it binds its electron by only 5.5 meV, less than $kT_0$, and its Bohr radius of 10 nm equals the mean donor spacing. The row therefore assumes deeper, localized donor states that are neutral when filled. The usual deep state of silicon in AlGaAs, the DX centre, takes two electrons and is negative, so such a layer holds charges of both signs and is not described by this row. Gas screening alone multiplies the correlated rate by 1.084, close to the thick-spacer value.

**Q.** Your thick-spacer law gives $2\times9.77/3=6.5$, not 8.4.

**A.** The spacer is not thick enough for that law to be accurate. It used $S=q/q_0$, which exceeds the true $S$ by the factor $1+q/q_0$, or 1.18 at the mean $q$. Also, the $q$ in $(q+q_{TF})^{-2}$ shifts weight towards smaller $q$, where $S$ is smaller. Both effects raise the gain above the law; I have not separated their contributions to the full integral.

**Q.** Debye-Hückel theory assumes weak coupling. Is that true here?

**A.** No: $\Gamma=1.26$. The linearized Boltzmann factor cannot be trusted at the typical ion spacing. At long wavelength the theory has better support. Replace the ideal stiffness $kT_0/n$ in $\mathcal F$ by any finite stiffness $K$. Then $S=kT_0/[n(v+K)]$, and since $v$ diverges as $q\to0$, an isolated plane still has $S\to q/q_0$.

A simulation at the example's coupling measures the error at a useful wave number, $q=0.0344$ nm$^{-1}$, again without the gas. Freely moving charges give $S=0.136\pm0.001$, against 0.124 from the formula. Hopping on donors with $f=0.3$ gives $0.141\pm0.002$, against 0.126. The simulated values are 10% and 12% above their formulas; the uncertainties are one standard error. For the free charges, $1/S=7.35$ and $q_0/q=7.10$, so the stiffness term $nK/kT_0$ is about 0.25, with a standard error of 0.06, instead of 1. It is a small difference of large numbers from one box size, and the hypernetted-chain integral equation gives 0.13, so read it as lying between about 0.1 and 0.3. Strong coupling has softened the plasma, but the electrostatic term still dominates. At larger $q$, up to the limit $2k_F$ of the scattering range, the formulas fall further below the true $S$. Carried through the scattering integral, this makes the gains of 8.4 and 7.6 in the table too high by about 15%.

**Q.** Would a real channel reach $2.5\times10^7$ cm²/Vs?

**A.** That number should not be read as a prediction for a device. The chosen density and spacer are ordinary for modulation-doped GaAs, and mobilities of roughly $10^6$ to $10^7$ cm²/Vs are known in good samples at a few kelvin, so the model value is high for such samples. The cleanest structures, with wider spacers and fewer background impurities, have exceeded it. Real channels break the assumption that remote donors are the sole scatterers. A uniform background of $10^{14}$ cm$^{-3}$ random charged impurities, a rough figure for clean material, limits the mobility of the infinitely thin gas to $1.3\times10^7$ by itself; with the finite thickness treated next this figure drops to $1.0\times10^7$. The sums that follow are for the thin gas. Adding rates gives $2.4\times10^6$ with random donors and $8.7\times10^6$ with the plain $S$. The gain in total mobility is then 3.6, not 8.4.

**Q.** And the infinitely thin gas?

**A.** That also matters. I used the Fang-Howard density, proportional to $z^2e^{-bz}$ with $3/b=12$ nm, keeping its centre 40 nm from the donors. The random and correlated mobilities fall to $1.8\times10^6$ and $1.4\times10^7$ cm²/Vs, without background impurities. Their ratio is 7.5, so thickness changes the mobilities much more than the gain.

The freezing temperature is less certain, since it depends on the donors and on how the sample is cooled. Raising $T_0$ to 150 K, with all else in the thin-gas model fixed, reduces the gain from 8.4 to 6.0.

**Q.** Is the Born approximation at least safe?

**A.** For this example it is well supported with correlated charges and rougher with random ones. The root-mean-square screened potential is 0.87 meV for random donors and 0.25 meV with the plain $S$, against a Fermi energy of 10.7 meV. A second check is the phase an electron gathers while the potential stays correlated. Over a correlation length $\ell$ this phase is about $V\ell/\hbar v_F$, where $V$ is the root-mean-square potential and $\hbar v_F=2E_F/k_F=156$ meV nm with $k_F=0.137$ nm$^{-1}$. Integrating the normalized correlation function of the potential from zero distance outward gives $\ell=89$ nm for random donors and 46 nm with the plain $S$. The phases are then 0.5 and 0.07. At 4 K, $kT/E_F=0.03$, so the degenerate formula is also reasonable.

I have not estimated phonons, interface roughness, the spread of the donor layer, a nearby surface or gate, or doubly occupied donor states. Surface depletion can also make the charged-donor density differ from that of the gas. The remaining values are in the numerical output below.

**Q.** So when may I use $q/(q+q_0)$ without further correction?

**A.** For $S$ at a given $q$, when the charges could rearrange before freezing, few of the available donors were ionized, the coupling was weak, and $e^{-2qs}\ll1$. In the mobility the last condition is never fully met, because the same exponential selects the important $q$: when $q_0s$ and $q_ss$ are both large the gas raises the correlated rate by about 8%, and by less when $q_0s$ is of order one. Weak coupling and a large gain pull against each other, since $q_0s=2\Gamma s\sqrt{\pi n}$: at 100 K with a 40 nm spacer, $\Gamma=0.3$ means $q_0s=0.56$ and a gain below 2. If the charges could rearrange but many donors were ionized or the gas screening matters, use the form with $F$ and $f$, and check the coupling separately; that form is for donors that are either positive or neutral, not for layers with negative DX centres. If the charges could not rearrange and their positions are random, use $S=1$. This includes random donors that all stayed ionized.

## Computed results

```
relative permittivity: 12.9
effective mass / electron mass: 0.067
gas density = charged donor density: 3e+11 cm^-2
total donor density: 1e+12 cm^-2
ionized fraction f: 0.3
spacer to gas centre s: 40 nm
freezing temperature T0: 100 K
thermal energy k T0: 8.617 meV
e^2/(2 eps): 0.7014 eV nm
plasma wave number q0: 0.2442 nm^-1
screening length 1/q0: 4.096 nm
product q0 s: 9.767
Fermi wave number kF: 0.1373 nm^-1
Fermi energy: 10.72 meV
Thomas-Fermi wave number, cold gas: 0.1963 nm^-1
gas screening wave number at T0: 0.1397 nm^-1
mean q in correlated scattering: 0.04416 nm^-1
plain S at that q: 0.1532
S with gas screening at that q: 0.1561
S(0) with gas screening: 0.04488
mobility, random donors: 2.929e+06 cm2/Vs
mobility, plain S: 2.469e+07 cm2/Vs
gain, plain S: 8.427
gain, thick-spacer law 2 q0 s/3: 6.511
mobility, S with gas screening: 2.277e+07 cm2/Vs
rate ratio gas-screened S / plain S: 1.084
thick-spacer limit of that ratio: 1.082
mobility, gas screening and f: 2.232e+07 cm2/Vs
gain, gas screening and f: 7.621
weak test coupling Gamma: 0.1
weak free plasma, simulated S / formula: 1.025
ionized fraction in weak hopping test: 0.8
weak hopping, simulated S / formula with f: 0.9952
weak hopping, simulated S / plain formula: 1.188
example coupling Gamma: 1.258
lowest simulated q: 0.03441 nm^-1
example free plasma, simulated S: 0.1360 +- 0.0012
example free plasma, formula S: 0.1235
example hopping, simulated S: 0.1409 +- 0.0015
example hopping, formula S with f: 0.1257
mean depth of thick gas 3/b: 12.09 nm
thick gas, mobility, random donors: 1.847e+06 cm2/Vs
thick gas, mobility, plain S: 1.389e+07 cm2/Vs
thick gas, gain: 7.519
higher freezing temperature: 150 K
gain at higher freezing temperature: 6.03
background impurity density: 1e+14 cm^-3
mobility, background alone: 1.333e+07 cm2/Vs
mobility, background + random donors: 2.402e+06 cm2/Vs
mobility, background + plain S: 8.657e+06 cm2/Vs
rms potential, random donors: 0.8731 meV
rms potential, plain S: 0.2491 meV
temperature of use: 4 K
k T / Fermi energy in use: 0.03216
```
